# The ac Stark Shift and Its Scalar, Vector and Tensor Polarizabilities

Before computing an optical trap depth or the light-induced error of a transition frequency, one must decide whether a single polarizability is enough. If it is not, the light's polarization and the atom's magnetic sublevel enter the calculation. A second decision is whether the counter-rotating terms may be dropped. The first is settled by writing the shift as an operator within the degenerate level and separating its parts by their behaviour under rotation, the second by comparing the summed rotating and counter-rotating contributions to each part.

## The second-order shift operator

Let a level of angular momentum \(J\ge 1/2\), with sublevels \(|JM\rangle\), be exposed to

\[
\mathbf E(t)=\tfrac12E_0\left(\mathbf u\,e^{-i\omega t}+\mathbf u^*e^{i\omega t}\right),\qquad \mathbf u^*\!\cdot\mathbf u=1, \tag{1}
\]

with interaction \(-\mathbf d\cdot\mathbf E(t)\). The intensity is \(I=\varepsilon_0cE_0^2/2\). Parity forbids dipole elements within the level. Other levels \(J'\) lie at \(\Delta'=E_{J'}-E_J\), and \(P'=\sum_{M'}|J'M'\rangle\langle J'M'|\) projects on one of them.

Remove the common phase \(e^{-iE_Jt/\hbar}\). Let \(|a\rangle\) be the part of the state inside level \(J\) and \(|b'\rangle\) the part in \(J'\). To the order needed,

\[
i\hbar|\dot b'\rangle=\Delta'|b'\rangle-P'\mathbf d\cdot\mathbf E\,|a\rangle,\qquad
i\hbar|\dot a\rangle=-\sum_{J'}P_J\,\mathbf d\cdot\mathbf E\,|b'\rangle , \tag{2}
\]

where \(P_J\) projects on the level \(J\). Couplings among the other levels change the \(|b'\rangle\) that enter here only at third order in \(E_0\) and are dropped. This assumes that no further level of the same parity as \(J\) lies close to \(E_J\) or \(E_J\pm2\hbar\omega\). Since \(|\dot a\rangle\) is itself of second order, \(|a\rangle\) is constant while the first equation is solved. Inserting \(e^{\mp i\omega t}\) gives the forced solution

\[
|b'\rangle=\frac{E_0}{2}P'\left[\frac{\mathbf u\cdot\mathbf d\,e^{-i\omega t}}{\Delta'-\hbar\omega}+\frac{\mathbf u^*\!\cdot\mathbf d\,e^{i\omega t}}{\Delta'+\hbar\omega}\right]|a\rangle . \tag{3}
\]

The free solution \(e^{-i\Delta't/\hbar}\) is absent if the field is switched on slowly. Put (3) into the second equation of (2). Products of opposite frequencies are constant; the others oscillate at \(\pm2\omega\) and average out when the shift is small compared with \(2\hbar\omega\). Then \(i\hbar|\dot a\rangle=H_{\rm eff}|a\rangle\), with

\[
H_{\rm eff}=-\frac{E_0^2}{4}\sum_{J'}\left[\frac{(\mathbf u^*\!\cdot\mathbf d)P'(\mathbf u\cdot\mathbf d)}{\Delta'-\hbar\omega}+\frac{(\mathbf u\cdot\mathbf d)P'(\mathbf u^*\!\cdot\mathbf d)}{\Delta'+\hbar\omega}\right], \tag{4}
\]

understood between states of level \(J\). For \(\Delta'>0\) the first term is the rotating one and the second the counter-rotating one. They differ in the order of \(\mathbf u\) and \(\mathbf u^*\) as well as in the denominator.

Equation (4) requires \(|\langle J'M'|\mathbf u\cdot\mathbf d|JM\rangle|E_0\ll2|\Delta'-\hbar\omega|\) and \(|\langle J'M'|\mathbf u^*\!\cdot\mathbf d|JM\rangle|E_0\ll2|\Delta'+\hbar\omega|\); for a level below \(J\) (\(\Delta'<0\)) the second denominator is the one that can become resonant. It also requires detunings large compared with the linewidths, because damping has been left out. Any other splitting of the \(M\) states must be added to \(H_{\rm eff}\) before diagonalization; this is valid when the splitting is small compared with both the detunings in (4) and \(2\hbar\omega\).

## Separation by rank

Use spherical components \(v_{\pm1}=\mp(v_x\pm iv_y)/\sqrt2\), \(v_0=v_z\), so that \(\mathbf u\cdot\mathbf d=\sum_q(-1)^qu_qd_{-q}\). Define

\[
\{A\otimes B\}_{KQ}=\sum_{pq}\langle1p1q|KQ\rangle A_pB_q,\qquad
T_K\cdot S_K=\sum_Q(-1)^QT_{KQ}S_{K,-Q}. \tag{5}
\]

For number vectors \(\mathbf a,\mathbf b\) and operators \(\mathbf A,\mathbf B\),

\[
(\mathbf a\cdot\mathbf A)(\mathbf b\cdot\mathbf B)=\sum_{pq}(-1)^{p+q}a_pb_qA_{-p}B_{-q}.
\]

Expand both products in coupled tensors. Because \(\langle1{-p}\,1{-q}|K{-Q}\rangle=(-1)^K\langle1p1q|KQ\rangle\) and the Clebsch–Gordan coefficients are orthonormal,

\[
(\mathbf a\cdot\mathbf A)(\mathbf b\cdot\mathbf B)=\sum_{K=0}^2(-1)^K\{a\otimes b\}_K\cdot\{A\otimes B\}_K . \tag{6}
\]

Exchanging the two vectors in a coefficient also gives \((-1)^K\):

\[
\{u\otimes u^*\}_K=(-1)^K\{u^*\otimes u\}_K . \tag{7}
\]

The counter-rotating term therefore has the angular structure of the rotating one, with its sign reversed for \(K=1\).

## Where the 6j symbol enters

Fix the reduced elements by

\[
\langle J'M'|d_q|JM\rangle=(-1)^{J'-M'}\begin{pmatrix}J'&1&J\\-M'&q&M\end{pmatrix}\langle J'\|d\|J\rangle,\quad r'=|\langle J'\|d\|J\rangle| . \tag{8}
\]

Since \(d_p^\dagger=(-1)^pd_{-p}\), the element \(\langle JM|d_p|J'M'\rangle\) equals \((-1)^{p+J'-M'}\begin{pmatrix}J'&1&J\\-M'&-p&M\end{pmatrix}\langle J'\|d\|J\rangle^*\). Reversing all projections and exchanging the outer columns of the 3j symbol each give \((-1)^{J+J'+1}\), which cancel. Comparison with (8), using \(M=M'+p\), yields

\[
\langle J\|d\|J'\rangle=(-1)^{J-J'}\langle J'\|d\|J\rangle^* . \tag{9}
\]

Now write the matrix element of the coupled dipole tensor, with \(\langle1p1q|KQ\rangle=(-1)^Q\sqrt{2K+1}\begin{pmatrix}1&1&K\\p&q&-Q\end{pmatrix}\):

\[
\begin{aligned}
\langle JM|\{d\otimes P'd\}_{KQ}|JN\rangle={}&(-1)^{J-M}\sqrt{2K+1}\,\langle J\|d\|J'\rangle\langle J'\|d\|J\rangle\\
&\times\sum_{pqM'}(-1)^{Q+J'-M'}\begin{pmatrix}J&1&J'\\-M&p&M'\end{pmatrix}\begin{pmatrix}1&J&J'\\q&N&-M'\end{pmatrix}\begin{pmatrix}1&1&K\\-q&-p&Q\end{pmatrix}.
\end{aligned} \tag{10}
\]

The second symbol was permuted cyclically. In the third, reversing the projections and exchanging two columns gave two equal signs. The 6j symbol is defined by precisely such a sum of three 3j symbols: the second line of (10) is

\[
\begin{pmatrix}J&J&K\\-M&N&Q\end{pmatrix}W_K,\qquad W_K\equiv\begin{Bmatrix}1&1&K\\J&J&J'\end{Bmatrix}.
\]

Exchanging the last two columns of this 3j symbol to reach the form (8) costs \((-1)^{2J+K}\). With (9) the total sign is \((-1)^{K+3J-J'}=(-1)^{K+J+J'}\), as \(2(J-J')\) is even. Hence

\[
\langle J\|\{d\otimes P'd\}_K\|J\rangle=(-1)^{K+J+J'}\sqrt{2K+1}\;W_K\,r'^2 . \tag{11}
\]

## Replacement by angular-momentum operators

By the Wigner–Eckart theorem, tensors of equal rank inside one level are proportional, with the ratio of their reduced elements. As reference tensors take \(N_0=1\), \(N_1=\mathbf J\) (in units of \(\hbar\)) and \(N_2=\{J\otimes J\}_2\). Their reduced elements \(n_K\) follow from the state \(M=J\). There \(J_z=J\) and \(\{J\otimes J\}_{20}=(3J_z^2-\mathbf J^2)/\sqrt6=J(2J-1)/\sqrt6\). Dividing by the corresponding 3j symbols,

\[
\begin{pmatrix}J&1&J\\-J&0&J\end{pmatrix}=\frac{J}{\sqrt{J(J+1)(2J+1)}},\qquad
\begin{pmatrix}J&2&J\\-J&0&J\end{pmatrix}=\frac{2J(2J-1)}{\sqrt{(2J-1)2J(2J+1)(2J+2)(2J+3)}},
\]

one finds

\[
n_0=\sqrt{2J+1},\quad n_1=\sqrt{J(J+1)(2J+1)},\quad n_2=\frac{\sqrt{(2J-1)2J(2J+1)(2J+2)(2J+3)}}{2\sqrt6}. \tag{12}
\]

In (6) the factor \((-1)^K\) cancels the one in (11):

\[
(\mathbf u^*\!\cdot\mathbf d)P'(\mathbf u\cdot\mathbf d)=(-1)^{J+J'}r'^2\sum_K\sqrt{2K+1}\,\frac{W_K}{n_K}\{u^*\otimes u\}_K\cdot N_K . \tag{13}
\]

The polarization tensors of ranks 0 and 1 follow from the coefficients in (5):

\[
\{u^*\otimes u\}_0=-\frac1{\sqrt3},\qquad \{u^*\otimes u\}_1=\frac{i}{\sqrt2}\,\mathbf u^*\!\times\mathbf u=-\frac{\boldsymbol\xi}{\sqrt2},\qquad \boldsymbol\xi\equiv-i\,\mathbf u^*\!\times\mathbf u . \tag{14}
\]

For rank 2, apply (6) with \(\mathbf A=\mathbf B=\mathbf J\) and average over the two orders of \(\mathbf u^*\) and \(\mathbf u\). By (7) the rank-1 part drops out. The rank-0 part is \(\mathbf J^2/3\), so

\[
\{u^*\otimes u\}_2\cdot N_2=\tfrac12\left[(\mathbf u^*\!\cdot\mathbf J)(\mathbf u\cdot\mathbf J)+(\mathbf u\cdot\mathbf J)(\mathbf u^*\!\cdot\mathbf J)\right]-\tfrac13\mathbf J^2=\frac{J(2J-1)}{3}\,\mathcal Q, \tag{15}
\]

\[
\mathcal Q=\frac{3(\mathbf u^*\!\cdot\mathbf J)(\mathbf u\cdot\mathbf J)+3(\mathbf u\cdot\mathbf J)(\mathbf u^*\!\cdot\mathbf J)-2\mathbf J^2}{2J(2J-1)} .
\]

Inserting (12), (14) and (15) into (13) gives \(r'^2[C_0+C_1\boldsymbol\xi\cdot\mathbf J/(2J)+C_2\mathcal Q]\). Using (7) for the other order in (4), we obtain

\[
H_{\rm eff}=-\frac{E_0^2}{4}\left[\alpha_s+\alpha_v\frac{\boldsymbol\xi\cdot\mathbf J}{2J}+\alpha_T\mathcal Q\right], \tag{16}
\]

\[
\alpha_K=\sum_{J'}C_Kr'^2\left[\frac1{\Delta'-\hbar\omega}+\frac{(-1)^K}{\Delta'+\hbar\omega}\right],\qquad K=0,1,2\ \text{for}\ s,v,T, \tag{17}
\]

\[
\begin{aligned}
C_0&=\frac{(-1)^{J+J'+1}}{\sqrt{3(2J+1)}}\,W_0=\frac1{3(2J+1)},\\
C_1&=(-1)^{J+J'+1}\sqrt{\frac{6J}{(J+1)(2J+1)}}\;W_1,\\
C_2&=(-1)^{J+J'}\sqrt{\frac{10J(2J-1)}{3(J+1)(2J+1)(2J+3)}}\;W_2 .
\end{aligned} \tag{18}
\]

The first line uses \(W_0=(-1)^{J+J'+1}/\sqrt{3(2J+1)}\). The root in \(C_1\) is \(\sqrt{3/2}\,(2J)/n_1\), and that in \(C_2\) is \(\sqrt5\,J(2J-1)/(3n_2)\). For \(J=1/2\) no rank-2 operator exists within the level, and the tensor term is omitted.

## Polarization and frequency dependence

For light polarized along \(z\), \(\boldsymbol\xi=0\) and \(\mathbf u\cdot\mathbf J=J_z\). For \(\sigma^+\) light, \(\mathbf u=-(\hat x+i\hat y)/\sqrt2\), so \(\boldsymbol\xi=+\hat z\) and the two products in \(\mathcal Q\) add up to \(\mathbf J^2-J_z^2\). Writing \(q_M=[3M^2-J(J+1)]/[J(2J-1)]\), the bracket in (16) becomes, for \(J\ge1\),

\[
\text{linear } z:\ \alpha_s+\alpha_Tq_M,\qquad
\sigma^\pm:\ \alpha_s\pm\alpha_v\frac{M}{2J}-\frac{\alpha_T}{2}q_M . \tag{19}
\]

Both \(M\) and \(q_M\) sum to zero over the level, so the mean shift is set by \(\alpha_s\). The vector part acts like a magnetic field parallel or antiparallel to \(\boldsymbol\xi\), depending on the sign of \(\alpha_v\), and vanishes for linear polarization.

Applied to the rotating term alone, (19) also gives the relative weights \(R_K=C_K/C_0\) without 6j tables. Statements below that a state is dark or has no partner refer to this term only.

- **\(J'=J-1\):** the state \(M=J\) has no partner for \(z\) or \(\sigma^+\) light. Thus \(1+R_2=0\) and \(1+R_1/2-R_2/2=0\), so \(R_2=-1\), \(R_1=-3\).
- **\(J'=J\):** \(d_0\) is proportional to \(M\), so the normalized strength is \(3M^2/[J(J+1)]\). Matching the \(M^2\) terms gives \(R_2=(2J-1)/(J+1)\). The state \(M=J\) is again dark to \(\sigma^+\) light, so \(R_1=R_2-2=-3/(J+1)\).
- **\(J'=J+1\):** the squared 3j symbols are proportional to \((J+1)^2-M^2\) for \(z\) light and \((J+M+1)(J+M+2)/2\) for \(\sigma^+\) light. Both have mean \((J+1)(2J+3)/3\). Matching the \(M^2\) term of the first and the linear term of the second gives \(R_2=-J(2J-1)/[(J+1)(2J+3)]\) and \(R_1=3J/(J+1)\).

For \(J=1/2\) the values of \(R_1\) for \(J'=1/2\) and \(3/2\) remain valid.

As \(\omega\to0\), the bracket in (17) tends to \(2/\Delta'\) for \(K=0,2\) and to zero for \(K=1\). A truly static field of strength \(E_0\) nevertheless produces twice the shift obtained from this limit of (16) for light polarized linearly along that field: the prefactor is \(-E_0^2/2\), because the terms at \(\pm2\omega\) have become constant and no longer average out.

## A level with all three parts

Consider a model level \(J=3/2\) coupled to \(J'=1/2,3/2,5/2\) at 1.60, 1.70 and 2.00 eV, with \(r'=3,2,5\) \(ea_0\). The photon energy is 1.20 eV and the intensity \(10^8\ \mathrm{W\,m^{-2}}\). For \(J'=1/2\), \(C_0=1/12\) and \(1\ \mathrm{eV}=0.0367493\) hartree, so in atomic units

\[
\alpha_s^{(1/2)}=\frac{9}{12}\,\frac{1/0.40+1/2.80}{0.0367493}=58.3 .
\]

The contributions and totals, in atomic units, are:

| \(J'\) | \(\alpha_s\) | \(\alpha_v\) | \(\alpha_T\) |
|---|---|---|---|
| 1/2 | 58.3 | −131.2 | −58.3 |
| 3/2 | 21.3 | −18.0 | 17.0 |
| 5/2 | 88.6 | 95.7 | −17.7 |
| sum | 168.2 | −53.5 | −59.0 |
| rotating terms only | 140.0 | −47.3 | −50.7 |

Dropping the counter-rotating terms lowers \(\alpha_s\) by 17% of its full value. In the vector part they oppose the rotating term of each level, yet here they increase the magnitude of the total. The ratios \((\Delta'-\hbar\omega)/(\Delta'+\hbar\omega)\) are 0.143, 0.172 and 0.250, so the counter-rotating contributions are \(+21.9\), \(+3.8\) and \(-31.9\). Their sum, about \(-6.3\), has the sign of the total because the reduction of the positive contribution of \(J'=5/2\), 31.9, exceeds the other two counter-rotating contributions together, \(21.9+3.8\).

At this intensity, one atomic unit of polarizability corresponds to a shift of \(-0.46871\) kHz. The three quantities \(-\alpha_KE_0^2/4\) are thus \(-78.82\), \(+25.10\) and \(+27.66\) kHz. With \(q_{\pm3/2}=1\) and \(q_{\pm1/2}=-1\), linear \(z\) light gives

\[
|M|=\tfrac32:\ -78.82+27.66=-51.16\ \text{kHz},\qquad |M|=\tfrac12:\ -78.82-27.66=-106.48\ \text{kHz}.
\]

For \(\sigma^+\) light and \(M=3/2\) the shift is \(-78.82+12.55-13.83=-80.10\) kHz; for \(M=-3/2\) it is \(-78.82-12.55-13.83=-105.20\) kHz. A scalar polarizability alone would miss these differences.

In this model, elliptical light requires diagonalization. Take \(\mathbf u=(\cos\chi,i\sin\chi,0)\) with \(\chi=20^\circ\), so \(\xi_z=\sin2\chi=0.643\). The tensor part contains \(\tfrac12\cos2\chi\,(J_x^2-J_y^2)\), which couples \(M\) to \(M\pm2\). In the pair \(M=3/2,-1/2\) the diagonal elements are

\[
-78.82+\tfrac12(0.643)(25.10)-13.83=-84.6,\qquad
-78.82-\tfrac16(0.643)(25.10)+13.83=-67.7\ \text{kHz},
\]

and the off-diagonal element is \(\tfrac{\sqrt3}{2}\cos40^\circ\,(27.66)=18.3\) kHz. The eigenvalues are \(-96.3\) and \(-55.9\) kHz; the other pair gives \(-108.1\) and \(-54.9\) kHz.

For this elliptical polarization, the numerical check integrates the time-dependent Schrödinger equation of the model over one optical period, at stronger fields extrapolated to the second-order limit. The resulting operator agrees with (16) to \(1.3\times10^{-7}\) of its largest matrix element. With the rotating terms alone the discrepancy is 16% on the same scale.

## Output of the numerical check

The listing of the program is left out; the values it computed are these.

```
Model: J = 3/2; excited J' = 1/2, 3/2, 5/2
excitation energies (eV): 1.60  1.70  2.00
reduced dipoles (e a0): 3.0  2.0  5.0
photon energy (eV): 1.20
intensity (W/m^2): 1.0e+08
field amplitude E0 (V/m): 2.7449e+05
field amplitude E0 (a.u.): 5.3380e-07
1 eV in hartree: 0.0367493
shift per a.u. of polarizability (kHz): -0.468712
Per excited level: C0, C1, C2 (dimensionless)
  J'=1/2: 0.083333  -0.250000  -0.083333
  J'=3/2: 0.083333  -0.100000  0.066667
  J'=5/2: 0.083333  0.150000  -0.016667
Per excited level: 6j symbols for K = 0, 1, 2
  J'=1/2: -0.288675  0.263523  -0.204124
  J'=3/2: 0.288675  -0.105409  -0.163299
  J'=5/2: -0.288675  -0.158114  -0.040825
Per excited level: contribution to a_s, a_v, a_T (a.u.)
  J'=1/2: 58.310  -131.198  -58.310
  J'=3/2: 21.269  -18.016  17.015
  J'=5/2: 88.579  95.665  -17.716
Per excited level: counter-/rotating denominator ratio (D-w)/(D+w)
   0.1429  0.1724  0.2500
a_s, a_v, a_T, full (a.u.): 168.158  -53.549  -59.011
a_s, a_v, a_T, rotating terms only (a.u.): 140.025  -47.280  -50.681
a_s, a_v, a_T, zero frequency (a.u.): 92.872  0.000  -28.312
a_s, a_v, a_T, full (1e-39 C m^2/V): 2.7725  -0.8829  -0.9730
-a E0^2/4 for a_s, a_v, a_T (kHz): -78.818  25.099  27.659
Shifts for M = 3/2, 1/2, -1/2, -3/2 (kHz)
  linear z: -51.158  -106.477  -106.477  -51.158
  sigma+: -80.098  -60.805  -69.171  -105.197
  sigma-: -105.197  -69.171  -60.805  -80.098
Ellipse u = (cos chi, i sin chi, 0), chi (deg): 20.0
  xi_z = 0.6428
  shifts from polarizabilities (kHz): -108.070  -96.331  -55.926  -54.943
  shifts from time propagation (kHz): -108.070  -96.331  -55.926  -54.943
  shifts, rotating terms only (kHz): -90.914  -80.554  -45.961  -45.098
Relative deviation from propagation, full: 1.3e-07
Relative deviation, rotating terms only: 0.160
Relative deviation, vector sign reversed: 0.160
Relative deviation, static diagonalization: 9.1e-06
Largest error, sublevel sums vs 6j, J=1/2..3 (a.u.): 8.9e-16
done: every assertion held
```
